# Why copper ions drift between short-circuited metals with different work functions: verification in Python

```python
"""Built-in drift of Cu+ ions in a dielectric between short-circuited metals.

Result under test: metals with work functions W_LEFT < W_RIGHT joined by a
wire leave a potential drop V_BI = (W_RIGHT - W_LEFT)/e across the film.
Uniform positive ions then start with mean velocity mobility*V_BI/thickness
towards the high-work-function metal; net flux ends in a Boltzmann profile.

Internal units: nm, V, s, eV; densities in nm^-3; charge in units of e.
COUPLING = e/permittivity (V nm), VT = kT/e (V), DIFF = diffusivity (nm^2/s).
A positive field points from the left metal to the right metal.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_bvp
from scipy.linalg import expm, solve_banded
from scipy.optimize import minimize_scalar

# Chosen inputs (rough typical values for a low-k film under thermal stress)
THICK = 50.0
EPS_R = 2.8
W_LEFT, W_RIGHT = 4.2, 4.7
TEMP = 473.0
DIFF_CM2 = 1e-16
DENSITY_CM3 = 1e16
HOP = 1.0            # hop length, nm
CLOSEST = 0.5        # closest ion distance to the image plane, nm
BREAKDOWN = 5.0      # rough breakdown field, MV/cm
BARRIER = 3.0        # rough electron barrier, eV
ACTIVATION = 0.9     # rough activation energy of diffusion, eV
CHIP_TEMP = 373.0

K_EV = const.k / const.e
VT = K_EV * TEMP
DIFF = DIFF_CM2 * 1e14
N0 = DENSITY_CM3 * 1e-21
COUPLING = const.e / (const.epsilon_0 * EPS_R) * 1e9
MOBILITY = DIFF / VT
V_BI = W_RIGHT - W_LEFT
E_BI = V_BI / THICK
IMAGE = COUPLING / (16 * np.pi)   # image energy is -IMAGE/distance, in eV


def field_from_energy(density, w_left, w_right, battery=0.0):
    """Field that minimises the energy over charge passed through the wire.

    battery = voltmeter reading of the left metal relative to the right.
    """
    x = np.linspace(0, THICK, 2001)
    ion_part = COUPLING * density * x

    def energy(left_field):
        plate_charge = left_field / COUPLING
        stored = simpson((left_field + ion_part)**2, x=x) / (2 * COUPLING)
        binding = plate_charge * (w_left - w_right)
        return stored + binding - plate_charge * battery

    best = minimize_scalar(energy, bracket=(-0.1, 0.1)).x
    return x, best + ion_part


def face_field(n, h, drop):
    """Gauss's law on cell faces, with a fixed total potential drop."""
    rise = COUPLING * h * np.concatenate([[0.0], np.cumsum(n)])
    return rise + drop / THICK - np.mean((rise[:-1] + rise[1:]) / 2)


def bernoulli(z):
    small = np.abs(z) < 1e-8
    safe = np.where(small, 1.0, z)
    return np.where(small, 1 - z / 2, safe / np.expm1(safe))


def free_energy(n, field, h, drop):
    """Free energy per ion (eV), up to a constant."""
    a, b = field[:-1], field[1:]
    stored = h * np.sum(a * a + a * b + b * b) / (6 * COUPLING)
    binding = -field[0] / COUPLING * drop
    entropy = VT * h * np.sum(n * np.log(n))
    return (stored + binding + entropy) / (h * np.sum(n))


def evolve(density, drop, hours, cells=200, dt=20.0, image=False):
    """Drift, diffusion and Poisson's equation with ion-blocking metals."""
    h = THICK / cells
    x = (np.arange(cells) + 0.5) * h
    n = np.full(cells, density)
    extra = np.zeros(cells - 1)
    if image:
        well = -IMAGE * (1 / (x + CLOSEST) + 1 / (THICK - x + CLOSEST))
        extra = -np.diff(well) / VT
    r = dt * DIFF / h**2
    steps = int(round(hours * 3600 / dt))
    mean = [np.sum(x * n) / np.sum(n)]
    energies = [free_energy(n, face_field(n, h, drop), h, drop)]
    for step in range(1, steps + 1):
        z = face_field(n, h, drop)[1:-1] * h / VT + extra
        right, left = bernoulli(-z), bernoulli(z)
        band = np.zeros((3, cells))
        band[1] = 1.0
        band[0, 1:] = -r * left
        band[1, :-1] += r * right
        band[1, 1:] += r * left
        band[2, :-1] = -r * right
        n = solve_banded((1, 1), band, n)
        mean.append(np.sum(x * n) / np.sum(n))
        if step % 100 == 0:
            energies.append(free_energy(n, face_field(n, h, drop), h, drop))
    return {"x": x, "n": n, "mean": np.array(mean), "h": h,
            "t": np.arange(steps + 1) * dt / 3600,
            "field": face_field(n, h, drop), "F": np.array(energies)}


def mean_at(run, hours):
    return np.interp(hours, run["t"], run["mean"])


# The electron energy minimum fixes the field, including the ions' charge
x, field = field_from_energy(N0, W_LEFT, W_RIGHT)
predicted = E_BI + COUPLING * N0 * (x - THICK / 2)
assert np.max(np.abs(field - predicted)) < 1e-5 * E_BI
edge_low, edge_high = field[0], field[-1]
n_star = 2 * V_BI / (COUPLING * THICK**2)
assert field_from_energy(0.9 * n_star, W_LEFT, W_RIGHT)[1][0] > 0
assert field_from_energy(1.1 * n_star, W_LEFT, W_RIGHT)[1][0] < 0
x, cancelled = field_from_energy(N0, W_LEFT, W_RIGHT, battery=-V_BI)
assert abs(simpson(cancelled, x=x)) < 1e-5 * V_BI

# The initial mean velocity does not depend on ion density
speed = MOBILITY * E_BI
for factor in (0.01, 1.0, 20.0):
    n_try = np.full(200, factor * N0)
    step_h = THICK / 200
    z_try = face_field(n_try, step_h, V_BI)[1:-1] * step_h / VT
    flux = DIFF / step_h * (bernoulli(-z_try) * n_try[:-1]
                            - bernoulli(z_try) * n_try[1:])
    assert abs(flux.mean() / n_try[0] / speed - 1) < 1e-6

# Full time course and its numerical convergence
main = evolve(N0, V_BI, 30)
coarse = evolve(N0, V_BI, 3, cells=100, dt=40.0)
grid_shift = abs(mean_at(coarse, 3) - mean_at(main, 3))
assert grid_shift < 0.1
assert np.all(np.diff(main["F"]) < 1e-9)

# Controls: equal metals give no net shift; exchanged metals reverse it
equal = evolve(N0, 0.0, 3)
assert np.max(np.abs(equal["mean"] - THICK / 2)) < 1e-7
edge_ratio = equal["n"][0] / equal["n"][100]
assert edge_ratio > 1.1
swapped = evolve(N0, -V_BI, 3)
assert abs(mean_at(swapped, 3) + mean_at(main, 3) - THICK) < 1e-6

# Dilute limit against a hopping master equation and the closed formula
dilute = evolve(1e-6 * N0, V_BI, 30)
sites = int(round(THICK / HOP))
bias = E_BI * HOP / VT
rates = np.zeros((sites, sites))
for i in range(sites - 1):
    forward = DIFF / HOP**2 * np.exp(bias / 2)
    backward = DIFF / HOP**2 * np.exp(-bias / 2)
    rates[i + 1, i] += forward
    rates[i, i] -= forward
    rates[i, i + 1] += backward
    rates[i + 1, i + 1] -= backward
chance = expm(rates * 3 * 3600) @ np.full(sites, 1 / sites)
hop_mean = np.sum(chance * (np.arange(sites) + 0.5) * HOP)
assert abs(hop_mean - mean_at(dilute, 3)) < 0.2
u = V_BI / VT
dilute_final = THICK * (1 / (1 - np.exp(-u)) - 1 / u)
assert abs(dilute["mean"][-1] - dilute_final) < 0.01

# Final state against a separate Poisson-Boltzmann boundary-value solution
strength = COUPLING * N0 * THICK**2 / VT


def pb_rhs(s, y, p):
    weight = p[0] * np.exp(-(y[0] + u))
    return np.vstack([y[1], -strength * weight, weight])


def pb_ends(a, b, p):
    return np.array([a[0], b[0] + u, a[2], b[2] - 1])


s = np.linspace(0, 1, 201)
guess = np.vstack([-u * s, np.full_like(s, -u), np.expm1(u * s) / np.expm1(u)])
pb = solve_bvp(pb_rhs, pb_ends, s, guess, p=[u], tol=1e-6, max_nodes=20000)
assert pb.success
fine = np.linspace(0, 1, 4001)
pb_density = pb.p[0] * np.exp(-(pb.sol(fine)[0] + u))
pb_mean = THICK * simpson(fine * pb_density, x=fine)
assert abs(pb_mean - main["mean"][-1]) < 0.05

# Charge through the wire, from the plate field and from the ion shift
shift = main["mean"][-1] - THICK / 2
start_field = face_field(np.full(200, N0), main["h"], V_BI)
plate_change = (main["field"][0] - start_field[0]) / COUPLING
wire_charge = N0 * THICK * shift / THICK
assert abs(plate_change / wire_charge - 1) < 1e-6
half_time = main["t"][np.argmax(main["mean"] > THICK / 2 + shift / 2)]

# Sizes of neglected effects. The means with image force hold only for the
# chosen CLOSEST: a smaller value can put the 30 h mean below the one without
# image force. The grid alone limits their accuracy to about 0.1 nm. They also
# assume continuous motion: discrete 1 nm hops can change them by a few nm.
imaged = evolve(N0, V_BI, 30, image=True)
assert mean_at(imaged, 1) > THICK / 2 and imaged["mean"][-1] > THICK / 2
image_reach = np.sqrt(IMAGE / E_BI)
hop_excess = np.sinh(bias / 2) / (bias / 2) - 1
max_field = np.max(np.abs(main["field"])) * 10
kappa = np.sqrt(2 * const.m_e * BARRIER * const.e) / const.hbar
tunnel_log = -2 * kappa * THICK * 1e-9 / np.log(10)
spacing = N0**(-1 / 3)
pair_energy = COUPLING / (4 * np.pi * spacing)
transit = THICK / speed / 3600
slowing = np.exp(ACTIVATION / K_EV * (1 / CHIP_TEMP - 1 / TEMP))
chip_transit = transit * slowing * CHIP_TEMP / TEMP / 24

print(f"film thickness: {THICK:.0f} nm; relative permittivity: {EPS_R}")
print(f"work functions, left and right: {W_LEFT}, {W_RIGHT} eV")
print(f"temperature: {TEMP:.0f} K; kT: {VT:.5f} eV")
print(f"diffusivity: {DIFF_CM2:.1e} cm2/s")
print(f"ion density: {DENSITY_CM3:.1e} cm^-3")
print(f"ions per area: {N0 * THICK * 1e14:.2e} cm^-2")
print(f"built-in potential drop: {V_BI:.3f} V")
print(f"mean built-in field: {E_BI * 10:.4f} MV/cm")
print(f"initial field at low-W metal: {edge_low * 10:.4f} MV/cm")
print(f"initial field at high-W metal: {edge_high * 10:.4f} MV/cm")
print(f"density n* for one-way initial field: {n_star * 1e21:.3e} cm^-3")
print(f"mobility: {MOBILITY * 1e-14:.3e} cm2/Vs")
print(f"initial mean velocity: {speed * 3600:.3f} nm/h")
print(f"transit time at that velocity: {transit:.2f} h")
for hour in (0, 1, 3, 10, 30):
    print(f"mean ion position at {hour} h: {mean_at(main, hour):.3f} nm")
print(f"time to half of the final shift: {half_time:.2f} h")
print(f"grid and time-step shift at 3 h: {grid_shift:.4f} nm")
print(f"final mean, Poisson-Boltzmann: {pb_mean:.3f} nm")
print(f"final mean, dilute formula: {dilute_final:.3f} nm")
print(f"dilute decay length kT/(eE): {VT / E_BI:.3f} nm")
print(f"dilute mean at 3 h, drift-diffusion: {mean_at(dilute, 3):.3f} nm")
print(f"dilute mean at 3 h, hopping: {hop_mean:.3f} nm")
print(f"final density at low-W metal: {pb_density[0] * DENSITY_CM3:.3e} cm^-3")
print(f"final density at high-W metal: {pb_density[-1] * DENSITY_CM3:.3e} cm^-3")
print(f"equal metals, mean at 3 h: {mean_at(equal, 3):.3f} nm")
print(f"equal metals, edge-cell/middle density at 3 h: {edge_ratio:.3f}")
print(f"exchanged metals, mean at 3 h: {mean_at(swapped, 3):.3f} nm")
print(f"charge through wire: {wire_charge * const.e * 1e20:.3e} uC/cm2")
print(f"electron energy released per ion: {V_BI * shift / THICK:.4f} eV")
print(f"free-energy fall per ion: {main['F'][0] - main['F'][-1]:.4f} eV")
print(f"closest distance to image plane (rough): {CLOSEST} nm")
print(f"image field equals built-in field at: {image_reach:.2f} nm")
for hour in (1, 3, 10, 30):
    print(f"mean with image force at {hour} h: {mean_at(imaged, hour):.3f} nm")
print(f"hop length (rough): {HOP} nm; excess speed: {hop_excess * 100:.3f} %")
print(f"largest final field without image force: {max_field:.4f} MV/cm")
print(f"breakdown field (rough): {BREAKDOWN} MV/cm")
print(f"largest field/breakdown field: {max_field / BREAKDOWN:.4f}")
print(f"electron barrier (rough): {BARRIER} eV")
print(f"log10 of electron tunnelling factor: {tunnel_log:.0f}")
print(f"mean ion spacing at the uniform start: {spacing:.1f} nm")
print(f"bare ion pair energy at that spacing: {pair_energy:.4f} eV")
print(f"activation energy (rough): {ACTIVATION} eV")
print(f"transit time at {CHIP_TEMP:.0f} K: {chip_transit:.1f} days")
print("done: every assertion held")
```

Running it gives:

```
film thickness: 50 nm; relative permittivity: 2.8
work functions, left and right: 4.2, 4.7 eV
temperature: 473 K; kT: 0.04076 eV
diffusivity: 1.0e-16 cm2/s
ion density: 1.0e+16 cm^-3
ions per area: 5.00e+10 cm^-2
built-in potential drop: 0.500 V
mean built-in field: 0.1000 MV/cm
initial field at low-W metal: 0.0838 MV/cm
initial field at high-W metal: 0.1162 MV/cm
density n* for one-way initial field: 6.190e+16 cm^-3
mobility: 2.453e-15 cm2/Vs
initial mean velocity: 8.832 nm/h
transit time at that velocity: 5.66 h
mean ion position at 0 h: 25.000 nm
mean ion position at 1 h: 32.053 nm
mean ion position at 3 h: 40.762 nm
mean ion position at 10 h: 46.059 nm
mean ion position at 30 h: 46.130 nm
time to half of the final shift: 1.65 h
grid and time-step shift at 3 h: 0.0151 nm
final mean, Poisson-Boltzmann: 46.132 nm
final mean, dilute formula: 45.924 nm
dilute decay length kT/(eE): 4.076 nm
dilute mean at 3 h, drift-diffusion: 40.815 nm
dilute mean at 3 h, hopping: 40.826 nm
final density at low-W metal: 6.560e+11 cm^-3
final density at high-W metal: 1.394e+17 cm^-3
equal metals, mean at 3 h: 25.000 nm
equal metals, edge-cell/middle density at 3 h: 1.480
exchanged metals, mean at 3 h: 9.238 nm
charge through wire: 3.385e-03 uC/cm2
electron energy released per ion: 0.2113 eV
free-energy fall per ion: 0.1519 eV
closest distance to image plane (rough): 0.5 nm
image field equals built-in field at: 3.59 nm
mean with image force at 1 h: 31.922 nm
mean with image force at 3 h: 40.617 nm
mean with image force at 10 h: 48.242 nm
mean with image force at 30 h: 49.303 nm
hop length (rough): 1.0 nm; excess speed: 0.251 %
largest final field without image force: 0.1298 MV/cm
breakdown field (rough): 5.0 MV/cm
largest field/breakdown field: 0.0260
electron barrier (rough): 3.0 eV
log10 of electron tunnelling factor: -385
mean ion spacing at the uniform start: 46.4 nm
bare ion pair energy at that spacing: 0.0111 eV
activation energy (rough): 0.9 eV
transit time at 373 K: 69.3 days
done: every assertion held
```
